# Polar-Optical Energy Loss of Maxwellian Electrons in a Parabolic Band: test program

```python
"""Polar-optical energy loss of Maxwellian electrons in a parabolic band.

Result under test, mean net loss per electron:
  P = 2 alpha hbar w^2 sqrt(x/pi) K0(x/2) sinh((y-x)/2) / sinh(y/2)
  x = hbar w/(k Te), y = hbar w/(k TL); Te electron, TL lattice temperature
  alpha = e^2/(4 pi eps0 hbar) (1/eps_inf - 1/eps_s) sqrt(m/(2 hbar w))
Squared coupling: C/(V q^2), C = e^2 hbar w (1/eps_inf-1/eps_s)/(2 eps0).
All internal quantities are SI unless a comment says otherwise.
Material inputs are rough typical values for a GaAs Gunn-diode layer.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import k0

hbar, kB, e, eps0 = sc.hbar, sc.k, sc.e, sc.epsilon_0

# Rough typical inputs
mass_ratio = 0.067
phonon_meV = 36.0
eps_inf, eps_s = 10.9, 12.9
T_lattice, T_electron = 350.0, 450.0
density_cm3 = 5e15
mobility_cm2 = 6000.0
layer_um = 2.0
phonon_life_ps = 4.0
nonparabolicity_per_eV = 0.6
valley_gap_eV = 0.29
valley_mass_ratio = 0.56      # density-of-states mass of all L valleys

m = mass_ratio * sc.m_e
hw = phonon_meV * 1e-3 * e
w = hw / hbar
n = density_cm3 * 1e6
inv_eps = 1 / eps_inf - 1 / eps_s
C = e**2 * hw * inv_eps / (2 * eps0)
q0 = np.sqrt(2 * m * w / hbar)
alpha = e**2 / (4 * np.pi * eps0 * hbar) * inv_eps * np.sqrt(m / (2 * hw))


def bose(T):
    return 1 / np.expm1(hw / (kB * T))


def closed_loss(Te, TL):
    x, y = hw / (kB * Te), hw / (kB * TL)
    return (2 * alpha * hw * w * np.sqrt(x / np.pi) * k0(x / 2)
            * np.sinh((y - x) / 2) / np.sinh(y / 2))


# Energy-space road: band E(1+aE) = hbar^2 k^2/(2m), a = 0 is parabolic
def wavevector(E, a):
    return np.sqrt(2 * m * E * (1 + a * E)) / hbar


def k_dk_dE(E, a):
    return m * (1 + 2 * a * E) / hbar**2


def state_density(E, a):
    return wavevector(E, a) * k_dk_dE(E, a) / np.pi**2


def pair_kernel(E, a):
    """State density at E+hw times golden-rule emission rate to E (N=0)."""
    low, high = wavevector(E, a), wavevector(E + hw, a)
    return (C / (2 * np.pi**3 * hbar) * k_dk_dE(E, a) * k_dk_dE(E + hw, a)
            * np.log((high + low) / (high - low)))


nodes, weights = np.polynomial.legendre.leggauss(300)
t_nodes, t_weights = 3.5 * (nodes + 1), 3.5 * weights


def occupation(E, theta, z, fermi):
    return z / (np.exp(E / theta) + fermi * z)


def electron_density(Te, z, a=0.0, fermi=0):
    theta = kB * Te
    E, dE = theta * t_nodes**2, 2 * theta * t_nodes * t_weights
    return np.sum(dE * state_density(E, a) * occupation(E, theta, z, fermi))


def energy_road_loss(Te, TL, a=0.0, z=1.0, fermi=0):
    theta, N = kB * Te, bose(TL)
    E, dE = theta * t_nodes**2, 2 * theta * t_nodes * t_weights
    low = occupation(E, theta, z, fermi)
    high = occupation(E + hw, theta, z, fermi)
    net = (N + 1) * high * (1 - fermi * low) - N * low * (1 - fermi * high)
    return (hw * np.sum(dE * pair_kernel(E, a) * net)
            / electron_density(Te, z, a, fermi))


# Coupling: oscillator shifted by a static unit charge wave
volume = (10e-9)**3
g = np.sqrt(C / (volume * q0**2)) / hw
ladder = np.diag(np.sqrt(np.arange(1, 50)), 1)
shift = np.linalg.eigvalsh(np.diag(np.arange(50.0)) + g * (ladder + ladder.T))[0]
relaxed = e**2 / (2 * eps0 * eps_s * volume * q0**2)
clamped = e**2 / (2 * eps0 * eps_inf * volume * q0**2)
assert abs(shift * hw / (relaxed - clamped) - 1) < 1e-8

# Golden rule by direct integration over q and angle; delta -> Gaussian
sigma = 0.02                  # in units of hbar w


def narrow(u):
    return np.exp(-u**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


r_grid = np.linspace(0.1, 4.0, 800)
mu_grid = np.linspace(-1, 1, 4001)
kappa = np.sqrt(3.0)          # electron energy 3 hbar w
inner = np.array([trapezoid(narrow(r * r - 2 * kappa * r * mu_grid + 1), mu_grid)
                  for r in r_grid])
direct_rate = C * q0 / (2 * np.pi * hbar * hw) * trapezoid(inner, r_grid)
formula_rate = pair_kernel(2 * hw, 0.0) / state_density(3 * hw, 0.0)
# finite Gaussian width limits the agreement
assert abs(direct_rate / formula_rate - 1) < 0.01

# Maxwell average of the energy delta function at fixed q = r q0
x, y = hw / (kB * T_electron), hw / (kB * T_lattice)
kap = np.linspace(-9, 9, 60001)
maxwell = np.sqrt(x / np.pi) * np.exp(-x * kap**2)
for r in (0.6, 1.0, 1.7):
    for sign in (1, -1):      # +1 emission, -1 absorption
        numeric = trapezoid(maxwell * narrow(2 * kap * r - sign * r * r - 1), kap)
        formula = (np.sqrt(x / np.pi) / (2 * r)
                   * np.exp(-x / 2 * (np.cosh(2 * np.log(r)) + sign)))
        assert abs(numeric / formula - 1) < 2e-3   # width squared

# Closed form against the energy-space average
worst = 0.0
for Te, TL in ((450, 350), (150, 77), (300, 400), (1500, 300), (90, 300)):
    worst = max(worst, abs(energy_road_loss(Te, TL) / closed_loss(Te, TL) - 1))
assert worst < 1e-7

# Cold limit, including its first correction 1 - 1/(4x)
x_cold, y_cold = 40.0, 50.0
cold = energy_road_loss(hw / (kB * x_cold), hw / (kB * y_cold))
cold_ratio = cold / (2 * alpha * hw * w * (np.exp(-x_cold) - np.exp(-y_cold)))
assert abs(cold_ratio - (1 - 1 / (4 * x_cold))) < 1e-3

# Relaxation time near equilibrium
slope = (energy_road_loss(T_lattice + 1, T_lattice)
         - energy_road_loss(T_lattice - 1, T_lattice)) / 2
tau_numeric = 1.5 * kB / slope
tau_formula = (3 * np.sqrt(np.pi) * np.sinh(y / 2)
               / (2 * alpha * w * y**2.5 * k0(y / 2)))
assert abs(tau_numeric / tau_formula - 1) < 1e-3

# Maximum of the loss as electrons get hotter
peak = minimize_scalar(lambda T: -closed_loss(T, T_lattice) / closed_loss(450, 350),
                       bounds=(400, 20000), method="bounded")
T_peak = peak.x
top = energy_road_loss(T_peak, T_lattice)
assert top > energy_road_loss(T_peak / 2, T_lattice)
assert top > energy_road_loss(T_peak * 2, T_lattice)

# Worked example
theta = kB * T_electron
N_L, N_e = bose(T_lattice), bose(T_electron)
base_rate = 2 * alpha * w * np.sqrt(x / np.pi) * k0(x / 2)
emission = (N_L + 1) * np.exp(-x / 2) * base_rate
absorption = N_L * np.exp(x / 2) * base_rate
P = closed_loss(T_electron, T_lattice)
assert abs(hw * (emission - absorption) / energy_road_loss(450, 350) - 1) < 1e-7
heat = n * P
field = np.sqrt(P / (e * mobility_cm2 * 1e-4))
v_drift = mobility_cm2 * 1e-4 * field
tau_energy = 1.5 * kB * (T_electron - T_lattice) / P

# Phonon-mode road: heating per mode, then hot phonons and screening
s = np.linspace(-9, 9, 6001)
q = q0 * np.exp(s / 2)
w_mode = np.exp(-x / 2 * np.cosh(s))
mode_rate = (n * 2 * np.pi * C / (hbar**2 * q**3)
             * np.sqrt(m / (2 * np.pi * theta)) * w_mode * 2 * np.sinh(x / 2))
mode_heat = q**3 / (4 * np.pi**2) * hw * mode_rate * (N_e - N_L)
assert abs(trapezoid(mode_heat, s) / (n * energy_road_loss(450, 350)) - 1) < 1e-6
hot = trapezoid(mode_heat / (1 + mode_rate * phonon_life_ps * 1e-12), s) / heat
q_debye = np.sqrt(e**2 * n / (eps0 * eps_inf * theta))
screened = trapezoid(mode_heat * (q**2 / (q**2 + q_debye**2))**2, s) / heat


def drifting_loss(velocity):
    """Loss of a Maxwellian displaced by a drift velocity."""
    d = m * velocity / (hbar * q0)
    r = np.exp(s / 2)[:, None]
    c = nodes[None, :]
    up = np.exp(-x * ((1 / r + r) / 2 - d * c)**2)
    down = np.exp(-x * ((1 / r - r) / 2 - d * c)**2)
    mean = ((N_L + 1) * up - N_L * down) @ weights / 2
    return 2 * alpha * w * hw * np.sqrt(x / np.pi) * trapezoid(mean, s) / 2


assert abs(drifting_loss(0.0) / energy_road_loss(450, 350) - 1) < 1e-6
drift = drifting_loss(v_drift) / P

# Fermi statistics and band shape
z_fermi = brentq(lambda z: electron_density(T_electron, z, 0.0, 1) / n - 1,
                 1e-8, 10.0)
fermi = energy_road_loss(T_electron, T_lattice, 0.0, z_fermi, 1) / P
band = energy_road_loss(T_electron, T_lattice, nonparabolicity_per_eV / e) / P
valley = ((valley_mass_ratio / mass_ratio)**1.5
          * np.exp(-valley_gap_eV * e / theta))
valley_share = valley / (1 + valley)

# Non-Maxwellian shape: field-heated ladder, energies in hbar w,
# rates in 2 alpha w, constant momentum relaxation time;
# the energy range ends at 24 hbar w, which excludes runaway electrons
steps, phonons = 16, 24
size, h = steps * phonons, 1 / steps
eps = (np.arange(size) + 0.5) * h
kernel = np.arcsinh(np.sqrt(eps[:-steps]))
edge = np.arange(1, size) * h


def ladder_state(strength):
    A = np.zeros((size, size))
    lo = np.arange(size - steps)
    hi = lo + steps
    A[lo, hi] += (N_L + 1) * kernel
    A[lo, lo] -= N_L * kernel
    A[hi, hi] -= (N_L + 1) * kernel
    A[hi, lo] += N_L * kernel
    left = np.arange(size - 1)
    flow = strength * edge**1.5 / h**2
    A[left, left] -= flow
    A[left, left + 1] += flow
    A[left + 1, left] += flow
    A[left + 1, left + 1] -= flow
    A[0] = np.sqrt(eps) * h
    rhs = np.zeros(size)
    rhs[0] = 1.0
    f = np.linalg.solve(A, rhs)
    mean = np.sum(eps**1.5 * f) * h
    loss = np.sum(kernel * ((N_L + 1) * f[steps:] - N_L * f[:-steps])) * h
    return mean, loss


# weak heating must return the lattice temperature; grid error below 1 %
assert abs(ladder_state(1e-4)[0] / (1.5 / y) - 1) < 0.01
strength = brentq(lambda c: ladder_state(c)[0] - 1.5 / x, 1e-3, 0.3)
shape = ladder_state(strength)[1] * 2 * alpha * hw * w / P


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def change(label, ratio):
    print(f"{label}: {100 * (ratio - 1):+.1f} %")


print("Rough inputs, GaAs Gunn-diode layer")
show("effective mass", mass_ratio, "electron masses")
show("phonon energy", phonon_meV, "meV")
show("high-frequency permittivity", eps_inf)
show("static permittivity", eps_s)
show("lattice temperature", T_lattice, "K")
show("electron temperature", T_electron, "K")
show("electron density", density_cm3, "cm^-3")
show("mobility", mobility_cm2, "cm2/Vs")
show("layer thickness", layer_um, "um")
show("phonon lifetime", phonon_life_ps, "ps")
show("nonparabolicity", nonparabolicity_per_eV, "1/eV")
show("L-valley gap", valley_gap_eV, "eV")
show("L-valley density-of-states mass", valley_mass_ratio, "electron masses")
print("Results")
show("Froehlich constant alpha", alpha)
show("phonon angular frequency", w, "1/s")
show("electron thermal energy", theta / e * 1e3, "meV")
show("x, electron ratio", x)
show("y, lattice ratio", y)
show("K0(x/2)", k0(x / 2))
show("ratio of hyperbolic sines", np.sinh((y - x) / 2) / np.sinh(y / 2))
show("phonon number at lattice temperature", N_L)
show("central phonon wavevector q0", q0 * 1e-9, "1/nm")
show("emission rate", emission * 1e-12, "1/ps")
show("absorption rate", absorption * 1e-12, "1/ps")
show("energy loss per electron", P / e * 1e-9, "meV/ps")
show("energy loss per electron, converted", P * 1e9, "nW")
show("heat density", heat * 1e-6, "W/cm3")
show("heat flux from layer", heat * layer_um * 1e-6 * 1e-7, "kW/cm2")
show("energy relaxation time", tau_energy * 1e12, "ps")
show("near-equilibrium relaxation time", tau_formula * 1e12, "ps")
show("balancing field", field * 1e-5, "kV/cm")
show("drift velocity", v_drift * 100, "cm/s")
show("electron temperature of maximum loss", T_peak, "K", 3)
print("Change of loss from neglected effects, one at a time")
change("Fermi statistics", fermi)
change("nonparabolic band shape without Bloch overlap", band)
change("static screening", screened)
change("hot phonons", hot)
change("drift at same temperature", drift)
change("non-Maxwellian shape at same mean energy, constant momentum relaxation time", shape)
show("electrons in L valleys for a Maxwellian", 100 * valley_share, "%", 2)
print("Checks")
print(f"largest relative gap, closed form to average: {worst:.1e}")
show("direct golden-rule rate over formula", direct_rate / formula_rate, "", 5)
show("cold-limit ratio at x = 40", cold_ratio, "", 5)
print("finished without a failed check")
```

Printed output:

```
Rough inputs, GaAs Gunn-diode layer
effective mass: 0.067 electron masses
phonon energy: 36 meV
high-frequency permittivity: 10.9
static permittivity: 12.9
lattice temperature: 350 K
electron temperature: 450 K
electron density: 5e+15 cm^-3
mobility: 6000 cm2/Vs
layer thickness: 2 um
phonon lifetime: 4 ps
nonparabolicity: 0.6 1/eV
L-valley gap: 0.29 eV
L-valley density-of-states mass: 0.56 electron masses
Results
Froehlich constant alpha: 0.07157
phonon angular frequency: 5.469e+13 1/s
electron thermal energy: 38.78 meV
x, electron ratio: 0.9284
y, lattice ratio: 1.194
K0(x/2): 0.9866
ratio of hyperbolic sines: 0.2102
phonon number at lattice temperature: 0.435
central phonon wavevector q0: 0.2516 1/nm
emission rate: 3.788 1/ps
absorption rate: 2.905 1/ps
energy loss per electron: 31.77 meV/ps
energy loss per electron, converted: 5.09 nW
heat density: 2.545e+07 W/cm3
heat flux from layer: 5.09 kW/cm2
energy relaxation time: 0.4068 ps
near-equilibrium relaxation time: 0.3533 ps
balancing field: 2.301 kV/cm
drift velocity: 1.381e+07 cm/s
electron temperature of maximum loss: 3e+03 K
Change of loss from neglected effects, one at a time
Fermi statistics: -0.1 %
nonparabolic band shape without Bloch overlap: +6.5 %
static screening: -1.2 %
hot phonons: -9.0 %
drift at same temperature: +23.6 %
non-Maxwellian shape at same mean energy, constant momentum relaxation time: -25.6 %
electrons in L valleys for a Maxwellian: 1.3 %
Checks
largest relative gap, closed form to average: 1.6e-15
direct golden-rule rate over formula: 1.0001
cold-limit ratio at x = 40: 0.99392
finished without a failed check
```
